Many-Body Dispersion: Stable Modes, Imaginary Modes and the Pairwise Limit

**1. What goes wrong**

Two small oxide grains are modelled as 64 coupled oscillators each, and their facing atomic planes are brought to 0.20 nm. A code that takes square roots of the mode eigenvalues and discards the imaginary ones reports an interaction of −39.7 eV. The number is finite and negative, and it is meaningless: 15 modes are imaginary and the model has no ground state.

A second error concerns validation. Two rods of the same oscillators, drawn far apart end to end, attract 2.74 times as strongly as the sum of London pair terms. This is no bug. The bare pair sum is the limit when all distances grow, not when two rigid bodies separate.

**2. Model and energy**

Oscillator i has charge q_i, mass m_i, frequency ω_i and displacement x_i in three dimensions. The coupling is dipolar and instantaneous, and the temperature is zero. The derivation uses Rydberg units: ħ = 1, electron mass 1/2, e² = 2. The Hamiltonian is

H = Σ_i [p_i²/(2m_i) + ½ m_i ω_i² x_i²] + ½ Σ_{i≠j} q_i q_j x_i·T_ij·x_j

T_ij = (1 − 3nn)/r³

where n is the unit vector along the separation r. A static field F displaces the charge by x = qF/(mω²), so the polarizability, a volume, is

α = q²/(mω²), which is 4/ω² for one electron.

Set y_i = √m_i x_i. The kinetic energy then has unit mass, and the potential is ½ y·V·y. Because q_i/√m_i = ω_i√α_i (the sign of a charge can be absorbed in y_i),

V_ij = ω_i² δ_ij + ω_i ω_j √(α_i α_j) T_ij, with T_ii = 0.

An orthogonal transformation gives independent modes with energies ½(P_k² + λ_k Q_k²), where λ_k are the 3N eigenvalues of V. If every λ_k is positive, each mode has zero-point energy ½√λ_k. Subtracting the uncoupled value, three times ½ω_i per site, gives

E = ½ Σ_k √λ_k − (3/2) Σ_i ω_i.    (1)

If some λ_k is negative, its potential is an inverted parabola and H has no lower bound. If λ_k = 0, the mode is a free particle without a normalizable ground state. In both cases (1) must not be evaluated.

Only ω and the ratios α/r³ enter (1), so it also holds with ω in eV and lengths in nm.

As a check, take ω = 0.8 and 1.2 Ry, hence α = 6.25 and 2.778 bohr³, at 4 bohr. Equation (1) gives −0.00306389 Ry. Diagonalizing H in products of 18 number states per oscillator, one Cartesian direction at a time, gives the same digits.

**3. Frequency integral and pairwise limit**

For positive a and b,

∫₀^∞ ln[(u² + a²)/(u² + b²)] du = π(a − b),

since both sides vanish at a = b and the derivative in a is ∫₀^∞ 2a/(u² + a²) du = π. Apply this to all modes together. The product of the u² + λ_k is det(u² + V). Divide by the uncoupled determinant, placing a factor (u² + ω_i²)^(−1/2) on each side of V:

E = (1/2π) ∫₀^∞ ln det(1 + X) du    (2)

X_ij = √[α_i(iu) α_j(iu)] T_ij, α_i(iu) = α_i ω_i²/(ω_i² + u²).

When the eigenvalues of X are below 1 in magnitude,

ln det(1 + X) = Tr X − ½ Tr X² + ⅓ Tr X³ − …

The first term vanishes because T_ii = 0. In the second, r³T has eigenvalues −2, 1, 1, so Tr(T_ij T_ji) = 6/r⁶. Each pair occurs twice in the trace, which cancels the ½. The remaining integral follows from partial fractions:

∫₀^∞ du/[(a² + u²)(b² + u²)] = [π/(2a) − π/(2b)]/(b² − a²) = π/[2ab(a + b)].

With the prefactor 6/(2π) = 3/π this gives the London sum

E₂ = −(3/2) Σ_{i<j} α_i α_j ω_i ω_j/(ω_i + ω_j) / r_ij⁶.    (3)

In third order the three indices must differ. Each triple has six orderings, all with the same trace, so the factor is 6/3 = 2. Let the n's run round the triangle, so that n_a·n_b = −cos γ for the enclosed angle γ, and write c = cos γ₁ cos γ₂ cos γ₃. Then

Tr[(1 − 3n₁n₁)(1 − 3n₂n₂)(1 − 3n₃n₃)] = 3 − 9 + 9 Σ cos²γ + 27c.

The angles of a triangle obey Σ cos²γ = 1 − 2c, so the trace is 3(1 + 3c). Each triple contributes

E₃ = (3/π) ∫₀^∞ α₁α₂α₃(iu) du · (1 + 3c)/(r₁₂ r₂₃ r₃₁)³.    (4)

Stretch all distances by s. Then E₂ falls as s⁻⁶ and E₃ as s⁻⁹, so the relative departure from the pair sum falls as s⁻³, unless the triple terms cancel. Two isolated oscillators have no triple term; their correction starts in fourth order and falls as s⁻⁶ relative to E₂.

Take a trimer with α = 10, 6, 14 bohr³ and ω = 0.8, 1.2, 0.6 Ry, placed at s times (0,0,0), (1,0,0) and (0.3, 0.9, 0.2). The value of E/E₂ − 1 is −2.868×10⁻⁴ at s = 20 bohr and −3.617×10⁻⁵ at 40 bohr (double-precision subtraction returns −3.616×10⁻⁵, its last digit lost to rounding). The ratio is 7.93, against 8 from the law. At 40 bohr the remainder E − E₂ is 1.332×10⁻¹² Ry, and (4) gives 1.334×10⁻¹² Ry. This dilation is the proper test of the bare pairwise limit.

**4. Detecting imaginary modes**

With Ω the diagonal matrix of frequencies,

V = Ω (1 + √α T √α) Ω.

An invertible change of variables y → Ωy does not alter the number of independent directions in which a quadratic form is negative. The count of imaginary modes therefore depends on polarizabilities and geometry, not on frequencies. For a pair the lowest eigenvalue of the bracket is 1 − 2√(α₁α₂)/r³, and stability requires

r > (4α₁α₂)^(1/6).    (5)

For the pair of section 2 this is 2.027 bohr, and a root search on the lowest eigenvalue of V finds the same distance. In a larger body collective modes can fail earlier, so (5) applied pair by pair is not a sufficient test.

The eigenvalues themselves, or a Cholesky factorization, decide the matter. Two substitutes fail.

*Sign of the determinant.* An even number of negative eigenvalues leaves it positive. Take two sites with α = 10 bohr³ and ω = 1 Ry at r³ = 15 bohr³. Their lowest eigenvalue is 1 − 20/15 = −1/3 Ry². Two such pairs, 50 bohr apart, have two imaginary modes and a positive determinant.

*The integral (2) with ln|det|.* A mode with λ = −κ² enters through ln|u² − κ²|. With u = κt, its difference from a mode with λ = 0 is κ ∫₀^∞ ln|1 − t⁻²| dt. An antiderivative of the integrand is

(t − 1) ln|t − 1| + (t + 1) ln(t + 1) − 2t ln t,

which is continuous at t = 1 and vanishes at 0 and at infinity. The difference is zero. The integral therefore treats the bad mode as if √λ were 0, which is what taking the real part of √λ does. For the single unstable pair both routes give −0.36789 Ry, so their agreement validates nothing.

**5. A coupling that cannot go unstable**

Point dipoles fail because their attraction diverges at short range. Replace each by a Gaussian cloud with density proportional to exp(−r²/σ_i²). Convolving two Gaussians adds their σ², so unit clouds interact through v = erf(ζ)/r, where ζ = r/σ_ij and σ_ij² = σ_i² + σ_j². The dipole coupling is

T = −∇∇v = −(v′/r)(1 − nn) − v″ nn.

Define g = erf ζ − (2ζ/√π) e^(−ζ²). Then v′ = −g/r². Since dg/dr = 4ζ² e^(−ζ²)/(√π σ_ij), also v″ = 2g/r³ − 4e^(−ζ²)/(√π σ_ij³). Hence

T_ij = g (1 − 3nn)/r³ + [4/(√π σ_ij³)] e^(−ζ²) nn.    (6)

For r → 0, g → 4ζ³/(3√π), the nn terms cancel, and T → 4/(3√π σ_ij³) times the unit matrix. For a cloud with itself σ_ii = √2 σ_i. Require this self-term to equal 1/α_i:

α_i = 3√(π/2) σ_i³.    (7)

Then M = α⁻¹ + T, with T_ii = 0 as before, is the complete electrostatic matrix of the clouds, self-terms included. For any dipoles p, the form p·M·p is the integral of 4π|ρ(k)|²/k² over k with positive weight, ρ(k) being the transform of the total charge. It cannot be negative.

Nor can it vanish for distinct positions unless p = 0. At large k the narrowest clouds dominate ρ(k). If ρ(k) were zero everywhere, the sum of (k̂·p_i) exp(−ik·r_i) over those clouds would tend to zero along every direction k̂. For a generic k̂ its phases have different rates, so its mean square is Σ(k̂·p_i)², and these p_i must vanish. The next narrowest clouds follow in the same way.

Since 1 + √αT√α = √α M √α, all λ_k are positive. In finite precision, nearly coincident sites can still produce an eigenvalue lost in rounding, and at very small ζ the difference g in (6) loses its digits by cancellation.

The width matters. Sixty random clusters of 12 sites in a box of side 3, with α between 0.5 and 1.5 in the same length unit cubed, were all unstable with point dipoles, all unstable with half the width of (7), and all stable with (7). Stability does not make the short-range energy accurate, because Pauli repulsion and bonding are still absent.

**6. Two rigid bodies**

Let α_A = (α⁻¹(iu) + T_AA)⁻¹ be the dressed response matrix of body A, and likewise for B. The Schur complement gives

det(α⁻¹ + T) = det α_A⁻¹ · det α_B⁻¹ · det(1 − α_A T_AB α_B T_BA).

The first two factors belong to the isolated bodies. Removing them leaves

E_int = (1/2π) ∫₀^∞ ln det(1 − α_A T_AB α_B T_BA) du.    (8)

Factor α_A = L_A L_Aᵀ and α_B = L_B L_Bᵀ. The logarithm is then Σ ln(1 − s²), with s the singular values of L_Aᵀ T_AB L_B.

At separations R much larger than the bodies, all blocks of T_AB become T(R) and the logarithm reduces to minus the trace. For equal bodies in the same orientation, with principal axes along and across R,

E_int → −C/R⁶, C = (1/2π) ∫₀^∞ (4P_∥² + P_⊥² + P_⊥′²) du.    (9)

P_c(iu) is the total polarizability along axis c. For identical oscillators α_A = αω²(u² + V_A)⁻¹. With eigenvectors U and e_k = √λ_k,

P_c = Σ_k f_kc/(u² + e_k²), f_kc = αω² (Σ_i U_ic,k)².

The partial-fraction integral of section 3 then gives

C = ¼ Σ_c g_c Σ_kl f_kc f_lc/[e_k e_l (e_k + e_l)],    (10)

with g = 4 along R and 1 across it.

Expanding the response in T shows how C departs from the bare value:

P_c = αN − α² Σ_ij (T_ij)_cc + α³ Σ_j |Σ_i T_ji ĉ|² − …, with α = α(iu).

Along a long rod the first sum is negative, because head-to-tail dipoles reinforce each other, so P_c rises. For a cube the first sum is a traceless tensor of cubic symmetry and vanishes. The next term cannot be negative, so to this order C exceeds the bare value.

**7. Procedure and cost**

```
input positions, α, ω, kind of coupling
if Gaussian: σ_i = [α_i / (3√(π/2))]^(1/3)
build T (point, or eq. 6) and V
λ = eigenvalues(V)
if min λ ≤ 1e-12 · max λ:
    stop: report the number of bad modes, no energy
E = ½ Σ√λ − (3/2) Σω

pair limit: stretch all positions by s, 2s
    at large s, while |E − E₂| is far above rounding error,
    (E/E₂ − 1) must fall about 8-fold
    (64-fold for a single pair of oscillators)
two bodies, far apart:
    diagonalize V_A and V_B, require λ > 0
    for each node u: singular values s
    E_int = (1/2π) Σ_u weight · Σ log1p(−s²)
    compare −E_int R⁶ with C of eq. 10
```

V holds 9N² numbers, and diagonalization takes of order (3N)³ operations. Detection adds nothing, since the eigenvalues are needed anyway. For 128 sites V occupies about 1.2 MB. Equation (8) needs one diagonalization per body and one singular-value decomposition per node; 24 nodes served here.

Subtracting total energies fails at large R. For two 64-site grains with ω = 9 eV the uncoupled zero-point energy is 1.5 × 128 × 9 = 1728 eV, where neighbouring double-precision numbers differ by 2.3×10⁻¹³ eV. At 200 nm the subtraction returns −6.8×10⁻¹³ eV, three such spacings in this run (reordering the sites gives one to three), while (8) gives −1.0×10⁻¹⁴ eV. This compares two algorithms within the nonretarded model; it does not predict the physical force at 200 nm.

**8. Grains in a polishing bath**

The inputs are rough values for TiO2: a simple cubic cell a = 0.315 nm, optical permittivity ε = 6 and oscillator energy 9 eV. The local field in a cubic lattice is F + 4πP/3, so P = (α/a³)(F + 4πP/3). With ε = 1 + 4πP/F this becomes

α = (3a³/4π)(ε − 1)/(ε + 2) = 0.2387 × 0.03126 × 0.625 = 0.00466 nm³.

The site coefficient is ¾α²ω = 1.468×10⁻⁴ eV nm⁶, and 64² site pairs give a bare C of 0.601 eV nm⁶.

For 4×4×4 cubes, d is the spacing of the facing atomic planes:

```
d (nm)    E_int (eV)    E_int / pair sum
0.315     −4.30         1.083
0.48      −0.587        0.919
1.0       −0.0288       0.932
3.0       −2.09e-4      1.031
10        −3.87e-7      1.073
```

The ratio crosses 1 twice and heads for the dressed value 1.080. A ratio near 1 at one distance is therefore no sign that the pairwise limit has been reached.

Rods of 2×2×16 sites have the same bare C but dressed ratios of 2.74 end to end and 1.22 side by side. For the end-to-end rods the energy at 200 nm gives C = 1.649 eV nm⁶, against 1.646 from (10). The 0.2 % excess has the size expected from the rod length L = 4.7 nm: averaging (R + δ)⁻⁶ over uniformly spread site pairs adds 21⟨δ²⟩/R² = 3.5L²/R² = 0.2 %. Only the size and the R⁻² fall agree: the bare pair sum over the 16 actual layers gives 0.22 %, the coupled modes 0.19 %.

One isolated cube has its softest mode at 4.92 eV, and its polarizabilities could grow by a factor 1.43 before instability. On approach, the cubes become unstable at d = 0.247 nm, well before the isolated-pair distance of 0.210 nm from (5). At 0.20 nm Gaussian dipoles give −10.1 eV in place of the false −39.7 eV. That value is stable but still lacks repulsion.

Take d = 0.48 nm as contact. The energy is −0.587 eV (−0.0432 Ry), about 23 kT at 298 K. Changing one assumption at a time gives these sizes:

- Gaussian dipoles weaken the attraction to −0.552 eV.
- Raising the optical permittivity from 6 to 7 gives −0.674 eV. Rutile's own value depends on direction, roughly 7 to 8, so 6 is on the low side for rutile.
- An assumed r⁻¹² site repulsion, scaled to balance the force at this spacing, adds +0.233 eV.
- Thermal excitation of the model's oscillators is negligible, since their softest mode lies at 191 kT. Lattice vibrations are not in the model.
- Retardation, estimated for a bare site pair, reduces the attraction by 5 % at d = 10 nm, the pair being placed at the centre distance of 10.9 nm; for the dressed cubes the reduction is 4.5 %.

In an aqueous polishing bath water fills the space between the grains and weakens their dispersion attraction. For half-spaces of the same material, with water given a permittivity of 1.78 and an oscillator at 12 eV, the Hamaker constant falls from 1.03 to 0.43 eV, a factor 0.41. The zero-frequency thermal term in water, for static permittivities of 100 and 80, is only 2×10⁻⁴ eV.

Applied to the small grains as a rough estimate, the half-space factor 0.41 turns −0.029 eV at d = 1 nm into −0.012 eV. The opposite limit, small spheres with excess polarizability proportional to (ε₁ − ε₃)/(ε₁ + 2ε₃) for grain ε₁ and water ε₃, gives a factor 0.38 and −0.011 eV. Double-layer repulsion is comparable at this distance. An isolated sphere of radius b and small surface potential ψ acts outside as a screened point source. If the mutual disturbance of two such spheres is neglected, they repel with

4πε_rε₀ψ² (b²/R) exp[−(R − 2b)/λ_D].

With ψ = 30 mV, b = 0.78 nm, R = 1.945 nm and a Debye length λ_D = 9.7 nm (1 mol/m³ of salt), this is +0.015 eV, and the sum is slightly repulsive. At this separation, however, the spheres do disturb each other: with their surface potential held fixed, linear theory gives about +0.010 eV, and the sum becomes slightly attractive. Linear theory is itself rough here, since 30 mV is not small against kT/e = 26 mV, and such a sphere carries only about 1.4 elementary charges, too few for a smeared surface potential to be more than an order-of-magnitude picture. Both sums are far below kT = 0.026 eV, so under these conditions the model does not establish even the sign of the interaction. The true rutile lattice, surface hydroxyls, hydration layers and bonding at contact are left out. The contact energy is a dispersion contribution, not an adhesion energy to be compared directly with experiment. The remaining values are in the numerical output.

Table of computed values

```
Pair: w = 0.8, 1.2 Ry; R = 4.0 bohr
Pair polarizabilities: 6.2500, 2.7778 bohr^3
Pair energy, modes: -0.00306389 Ry; number basis: -0.00306389 Ry
Trimer: polarizabilities [10.  6. 14.] bohr^3; energies [0.8 1.2 0.6] Ry
  scale 5 bohr: MBD -9.58780e-03 Ry, pair sum -9.65329e-03 Ry, MBD/pair-1 = -6.785e-03
  scale 10 bohr: MBD -1.50512e-04 Ry, pair sum -1.50833e-04 Ry, MBD/pair-1 = -2.130e-03
  scale 20 bohr: MBD -2.35609e-06 Ry, pair sum -2.35676e-06 Ry, MBD/pair-1 = -2.868e-04
  scale 40 bohr: MBD -3.68231e-08 Ry, pair sum -3.68244e-08 Ry, MBD/pair-1 = -3.616e-05
  at 40 bohr: MBD minus pairs 1.332e-12 Ry, triple-dipole 1.334e-12 Ry
Pair instability distance: found 2.02740, formula 2.02740 bohr
Unstable pair (10 bohr^3, 1 Ry, R = 2.4662 bohr): lowest lambda -0.3333 Ry^2
  ln|det| integral -0.36789 Ry; bad mode dropped -0.36789 Ry
Two such pairs: 2 imaginary modes, determinant sign +1
Dense random clusters unstable, of 60: point 60, half width 60, matched width 0
Grain inputs: cell 0.315 nm, optical permittivity 6.0, oscillator 9.0 eV, 64 sites
Site polarizability 0.004664 nm^3; site C6 1.4681e-04 eV nm^6
Softest mode of one cube 4.918 eV; polarizability could grow by factor 1.426
Cube-cube energies against spacing d of the facing atomic planes:
  d 0.315 nm: MBD -4.2959e+00 eV, pair sum -3.9650e+00 eV, ratio 1.0835
  d 0.480 nm: MBD -5.8742e-01 eV, pair sum -6.3945e-01 eV, ratio 0.9186
  d 0.700 nm: MBD -1.2351e-01 eV, pair sum -1.3626e-01 eV, ratio 0.9065
  d 1.000 nm: MBD -2.8788e-02 eV, pair sum -3.0875e-02 eV, ratio 0.9324
  d 3.000 nm: MBD -2.0900e-04 eV, pair sum -2.0275e-04 eV, ratio 1.0308
  d 10.000 nm: MBD -3.8726e-07 eV, pair sum -3.6084e-07 eV, ratio 1.0732
Contact (d = 0.48 nm): -0.5874 eV = -0.04317 Ry
Bare C6 of any two 64-site grains: 0.6013 eV nm^6
  cubes: dressed C6 0.6497, from energy at 200 nm 0.6497 eV nm^6; dressed/bare 1.0804
  rods end-on: dressed C6 1.6460, from energy at 200 nm 1.6491 eV nm^6; dressed/bare 2.7373
  rods side-on: dressed C6 0.7306, from energy at 200 nm 0.7304 eV nm^6; dressed/bare 1.2150
Cubes at 200 nm: integral -1.015e-14 eV, subtracted totals -6.821e-13 eV
Cubes turn unstable at d = 0.2471 nm; isolated site pair 0.2105 nm
At d = 0.20 nm: 15 imaginary modes; false energy -39.701 eV; Gaussian dipoles -10.142 eV
Contact energy with Gaussian dipoles -0.5518 eV; with permittivity 7 -0.6740 eV
r^-12 repulsion balancing the force at contact: 0.2330 eV, 0.397 of the attraction
Water inputs: optical permittivity 1.78, oscillator 12.0 eV
Hamaker constant: vacuum 1.0315 eV, water 0.4264 eV, ratio 0.413
kT at 298 K 0.02568 eV; softest contact mode 4.894 eV = 191 kT
Zero-frequency Hamaker term in water (static 100, 80): 2.38e-04 eV
Retardation factor at d = 10 nm (centres 10.945 nm): 0.9518
Double layer: surface potential 30 mV, salt 1 mol/m^3, Debye length 9.71 nm, radius 0.782 nm
At d = 1 nm: double layer +0.0151 eV; dispersion scaled to water -0.0119 eV
```
